# Why an sp Basis Makes Disiloxane Linear: Oxygen versus Silicon d Functions

## The bridge and the question

Silica is a network of SiO$_4$ tetrahedra joined at their corners. Each joint is an Si–O–Si bridge, and its angle can change at little cost in energy. The smallest molecule with such a bridge is disiloxane, H$_3$Si–O–SiH$_3$. The free molecule is bent, yet a Hartree–Fock (HF) calculation in the split-valence basis 6-31G, which has s and p functions but no d functions on silicon and oxygen, makes it linear when the SiH$_3$ groups are held rigid.

An obvious suspect is the absence of d functions on silicon. But the basis lacks d functions on oxygen as well, and the suspicion can be checked only by adding the two sets separately. For rigid groups and the d exponents used here, the outcome is as follows. Oxygen d functions restore the bend. Silicon d functions alone leave the HF molecule linear, and once oxygen has its own d functions, those on silicon open the angle.

## A number that measures the tendency to bend

Let $\theta$ be the Si–O–Si angle and $r$ the common length of the two Si–O bonds. The bend is described by

$$x=\cos^2(\theta/2),$$

which is zero for the linear molecule. With $\delta=\pi-\theta$, $x=\sin^2(\delta/2)\approx\delta^2/4$ for a small bend, so a term linear in $x$ is quadratic in the bend.

The SiH$_3$ groups are held rigid, with Si–H length 0.148 nm and tetrahedral O–Si–H angles. Each is staggered: one hydrogen lies in the Si–O–Si plane, on the side away from the other silicon. The Si–O length is relaxed, because it changes with the angle. With $s=r-r_0$ measured from a reference length, the energy is written as

$$E=E_0+ax+bx^2+gs+\tfrac12 ks^2+cxs .$$

At each angle the best length satisfies

$$\frac{\partial E}{\partial s}=g+ks+cx=0,\qquad s=-\frac{g+cx}{k},\qquad k>0 .$$

The terms containing $s$ are $(g+cx)s+\tfrac12ks^2$. At the best length they equal

$$-\frac{(g+cx)^2}{k}+\frac{(g+cx)^2}{2k}=-\frac{(g+cx)^2}{2k}
=-\frac{g^2}{2k}-\frac{gc}{k}x-\frac{c^2}{2k}x^2 .$$

The constant drops out when energies are measured from the linear molecule, and

$$E(x)-E(0)=Ax+Bx^2,\qquad A=a-\frac{gc}{k},\qquad B=b-\frac{c^2}{2k}.$$

Since $x$ cannot be negative, $A>0$ and $B>0$ put the minimum at $x=0$: the molecule is linear. If $A<0$ and $B>0$, then $A+2Bx=0$ gives

$$x^*=-\frac{A}{2B},\qquad E(0)-E(x^*)=\frac{A^2}{2B}-\frac{A^2}{4B}=\frac{A^2}{4B}.$$

The last expression is the barrier to linearity. The sign of $A$ decides the shape, and a change of $A$ measures how strongly a contribution acts on the angle.

This form has a limit. The threefold arrangement of the hydrogens also permits a term in $\delta^3$, which is omitted. $A$ is therefore a coefficient fitted over the scan, here at 180, 160 and 135 degrees, and not a strict curvature at 180 degrees. At 150 degrees, a geometry not used in the fit, the HF energies differ from the fitted surfaces by at most 1.14 meV in the four 6-31G bases used below.

## The starting point: s and p functions

In HF/6-31G, $A=1310$ meV and $B=2094$ meV. At 160 degrees $x=0.03015$, so bending to that angle costs

$$1310(0.03015)+2094(0.03015)^2\approx 39.5+1.9=41.4\ \text{meV}.$$

At 135 degrees the cost is 237 meV. The linear minimum is a clear result of this basis and not an accident of a flat curve. An independent nuclear gradient at 160 degrees and fixed $r=0.165$ nm gives $dE/dx=1766$ meV, against 1790 meV from the surface, a difference of 1.4% relative to the gradient.

Is the absence of d functions enough to make the molecule linear? The minimal basis STO-3G shows that it is not. It is smaller still and has no d functions either, yet HF/STO-3G gives a minimum between 120 and 125 degrees with a barrier of 290 to 300 meV. That strong bend is no sign of quality. It shows that the angle depends on the balance of the whole basis.

## Isolating each set of d functions

Two d sets are now added to silicon (exponents 0.90 and 0.225 bohr$^{-2}$), to oxygen (1.60 and 0.40 bohr$^{-2}$), or to both. The s and p functions stay the same. Second-order perturbation theory (MP2) with frozen cores adds an approximate treatment of electron correlation. The fitted values of $A$, in meV, are:

| d functions | HF | MP2 |
|---|---:|---:|
| none | 1310 | 220 |
| on Si | 961 | −88 |
| on O | −1945 | −1965 |
| on both | −614 | −741 |

**Silicon alone.** In HF, $A$ falls by 349 meV, about a quarter of its starting value, and stays positive. The molecule remains linear, and bending to 160 degrees still costs 31 meV.

In MP2, $A$ becomes slightly negative. The formal minimum is at 166 degrees with a barrier of 0.7 meV. This is too small to count as a bent molecule, since it is of the same size as the surface errors found in HF, 0.3 to 1.1 meV. The orientation of the SiH$_3$ groups also matters on this scale. At 140 degrees, turning one group by 60 degrees costs 12 meV in a lighter HF basis, 3-21G with one d set on Si and O, and about 2 meV (HF) or 8 meV (MP2) in 6-31G with both d sets, in each case more than the barrier of 0.7 meV. The safe reading is a curve that is flat near the linear form.

Silicon d functions do have a clear effect on the bond length. In HF they shorten the Si–O bond of the linear molecule from 0.1669 to 0.1626 nm.

**Oxygen alone.** In HF, $A$ changes by $-3255$ meV, more than nine times the effect of silicon alone, and the molecule bends strongly. At 135 degrees it lies 186 meV below the linear form. The fitted minimum, near 125 degrees, is outside the scanned range, so it shows strong bending and is not a reliable angle. MP2 gives the same picture.

**Both.** In HF, with $A=-614$ and $B=3290$ meV,

$$x^*=\frac{614}{2(3290)}=0.0933,\qquad
\theta^*=2\arccos\sqrt{0.0933}\approx144^\circ,$$

and the barrier is $614^2/[4(3290)]\approx29$ meV. In MP2, with $A=-741$ and $B=2816$ meV, $x^*=0.132$, the angle is about 137 degrees and the barrier is 49 meV. With these exponents the bent minimum returns in HF itself, but this does not carry over to other bases. With a single d set on each atom (0.45 on Si, 0.80 on O), or with the triple-zeta basis def2-TZVP on Si and O, the HF curve is nearly flat close to the linear form, with a formal minimum near 167 degrees and a barrier of at most 0.5 meV, and it rises by 43 to 59 meV at 135 degrees. In those bases a clear bend appears only in MP2, at 145 to 147 degrees with a barrier of 14 to 17 meV.

## Weighing the contributions

The two effects do not add. If they did, the HF value with both sets would be $1310-349-3255=-2294$ meV. The computed value is $-614$ meV. The difference, about $+1680$ meV, is an interplay about half the size of the effect of oxygen alone and nearly five times that of silicon alone.

The role of silicon therefore depends on what oxygen already has. Without oxygen d functions, silicon d functions change $A$ by $-349$ meV, towards bending. With them, the change is

$$-614-(-1945)=+1331\ \text{meV},$$

towards linearity. Oxygen d functions favour bending in either order: by $-3255$ meV when added first, and by $-614-961=-1575$ meV when added after those on silicon.

One even-handed way to divide the total is to average over the two orders:

$$\Delta A_{\rm Si}=\tfrac12(-349+1331)=+491\ \text{meV},$$

$$\Delta A_{\rm O}=\tfrac12(-3255-1575)=-2415\ \text{meV}.$$

Their sum is $-1924$ meV, the full HF change from no d functions to both sets. The same division in MP2 gives $+458$ and $-1420$ meV, with sum $-962$ meV. By this measure oxygen supplies the whole return of the bend, and silicon opposes part of it.

These shares are not properties of the atoms. They belong to these s and p functions and these exponents. Functions centred on one atom also help to describe the electrons near its neighbour. It is a conjecture, not tested here, that the excessive bend with d functions on oxygen alone comes partly from oxygen functions making up for gaps in the silicon basis.

Correlation can be weighed in the same way, by comparing the columns of the table. Going from HF to MP2 changes $A$ by $-1090$ meV with no d functions and by $-127$ meV with both sets. In the sp basis, the MP2 correction removes most of the false preference for linearity but does not reverse it. The relaxed MP2 length in this basis lies slightly outside the sampled lengths, so the value 220 meV is uncertain by a few tens of meV, though its sign is not. The remaining $A$ is small enough that a more accurate treatment of correlation could change its sign.

## Why oxygen d functions can favour the bend

The HF energy is variational. Adding functions to a basis cannot raise the lowest HF energy at any angle, but this alone says nothing about the position of the minimum. The angle moves when the lowering is larger at one angle than at another. What is needed is a reason why oxygen d functions can help the bent molecule more.

Symmetry supplies one. Take the linear molecule with one SiH$_3$ group turned by 60 degrees relative to the other, so that the oxygen nucleus is a centre of inversion. Oxygen p functions change sign under inversion; oxygen d functions do not. Provided the HF state keeps this symmetry, its occupied orbitals can be chosen odd or even. An odd orbital contains no oxygen d function, and an even one contains no oxygen p function. With real coefficients $C_{pi}$ and $C_{di}$ in orbital $i$, the p–d element of the density matrix is

$$P_{pd}=2\sum_i^{\rm occ}C_{pi}C_{di}=0,$$

because one factor vanishes in every term.

Bending removes the centre of inversion. Inversion turns a molecule with bend $\delta$ into one with bend $-\delta$ and reverses the sign of $P_{pd}$. Hence $P_{pd}(-\delta)=-P_{pd}(\delta)$, and its leading term is proportional to $\delta$, or equally to $\cos(\theta/2)=\sin(\delta/2)$.

The energy follows from a leading-order model. Let an occupied p-like orbital couple to an empty d-like orbital, higher by $\Delta>0$, through a matrix element $v=v_1\cos(\theta/2)$. For each electron in the occupied orbital, second-order perturbation theory gives

$$\Delta E=-\frac{v^2}{\Delta}=-\frac{v_1^2}{\Delta}\,x .$$

This is a negative contribution to $A$: a path to lower energy that is closed in the linear molecule and opens as it bends. A basis without oxygen d functions lacks this path.

The rule was tested in the lighter basis named above. The norm of the oxygen p–d block is zero to the printed precision at 180 degrees, 0.0275 at 160 degrees and 0.0536 at 140 degrees. The last two have the ratio 1.95, while $\cos(\theta/2)$ predicts 1.97. The silicon nucleus is not a centre of inversion, and its p–d block shows no such switching: it is 0.111 at all three angles.

The argument has limits. It gives the sign of one contribution, while the size of the whole effect comes from the scan. Oxygen s and p functions also have opposite parity, so bending opens s–p mixing even without d functions, and a bent result such as that of STO-3G is not forbidden. In the conformer used for the scan, the linear form has its hydrogens eclipsed along the axis and lacks the centre of inversion. Its threefold symmetry then permits some p–d mixing at 180 degrees. This is small: in the lighter basis the norm of the oxygen p–d block is 0.0035, about an eighth of the value given above for 160 degrees.

## How firmly is the angle held?

A bent minimum does not imply a rigid angle. At fixed $r$, the distance of the oxygen nucleus from the Si–Si line is $h=r\cos(\theta/2)$, so $x=(h/r)^2$. Oxygen can move in two directions perpendicular to that line, in the potential

$$V(h)=A\left(\frac hr\right)^2+B\left(\frac hr\right)^4 .$$

For oxygen moving at right angles to the Si–Si line against the two SiH$_3$ groups, the effective mass is 12.73 u. It is kept constant here, a simplification examined below. The second derivative is

$$V''(h)=\frac{2A}{r^2}+\frac{12Bh^2}{r^4},$$

and at the minimum, where $h^2/r^2=-A/(2B)$, it equals $(2A-6A)/r^2=-4A/r^2$. The harmonic quantum of radial motion is therefore

$$\hbar\omega=\hbar\sqrt{\frac{-4A}{\mu r^2}} .$$

For the MP2 curve with both d sets, $-A=741$ meV and $r=0.1644$ nm. With $\hbar^2/(1\ \text{u})=0.0418$ meV nm$^2$,

$$\hbar\omega=\sqrt{\frac{4(741)(0.0418)}{12.73(0.1644)^2}}\approx19\ \text{meV}.$$

Half of this, 9.5 meV, is close to the 9.1 meV found by solving the two-dimensional problem with the full potential. The ground level lies about 40 meV below the linear top, so in this model the molecule is bent in its ground state. At 300 K, $kT$ is 26 meV and the barrier is 1.9 $kT$. Opening the angle from 137 to 150 degrees costs 12 meV, less than half of $kT$.

The constant mass leaves out two motions of the SiH$_3$ groups, along the Si–Si line and in tilt. At fixed $r$ each silicon lies $\sqrt{r^2-h^2}$ from the midpoint of the Si–Si line, so when $h$ changes, each SiH$_3$ group also moves along that line with speed $h\dot h/\sqrt{r^2-h^2}$. This adds $Mh^2/(r^2-h^2)=Mx/(1-x)$ to the effective mass, where $M=62.2$ u is the mass of both groups. At the MP2 minimum the addition is about 9 u, which lowers the harmonic quantum from 19 to about 14 meV. Tilting of the groups with their Si–O bonds adds mass at every angle, including the linear form, and lowers the quantum a little more. A heavier mass also lowers the ground level, so the conclusion that the ground state is bent on this curve stands.

The model also leaves out the rotation of the SiH$_3$ groups about their Si–O bonds, whose cost at 140 degrees, about 8 meV in MP2 with both d sets, is a sixth of the MP2 barrier. Widening all O–Si–H angles by one degree changes the energy difference between 180 and 140 degrees by $-2.2$ meV in the lighter basis. A distortion that itself varies with $\theta$ could matter more.

## Disiloxane, silica and the limits of the result

For the free molecule, the measured angle lies roughly between 144 and 151 degrees, depending on the method, and the barrier is of the order of 10 meV. The MP2 angle found here is somewhat small and the barrier several times too high, so the ratio of 1.9 between barrier and $kT$ should not be carried over to the real molecule. The HF angle of 144 degrees lies closer, but this agreement is an accident of the basis. With def2-TZVP on Si and O the HF angle opens to about 167 degrees with almost no barrier, while MP2 gives about 147 degrees and 17 meV, nearer to the measured values. In silica glass the angles are spread widely, roughly around 145 degrees. The assumption that fails there is that of free ends: each silicon is bound to further oxygen atoms, and rings and density constrain the bridge. On the MP2 curve, a strain energy of 12 meV per bridge is enough to open the angle by about 13 degrees, and the real bridge may well be softer. The scan therefore does not predict the angles of the glass.

For calculations on such bridges, within the basis sets and methods compared here, d functions on silicon alone are not a sufficient repair of the sp basis. In the same comparison, those on oxygen alone bend the molecule too far, and a clear but moderate bend appears only with both sets. Other exponents and larger basis sets do shift this balance. With one standard d set on each atom the order is the same, oxygen d alone bending the HF molecule and silicon d alone leaving it linear, but both together give an HF curve that is almost flat near the linear form, and correlation is then needed for a clear bend. The balance should be checked again for any other basis. The values of the four-basis scan are in the numerical output.

## Computed results

```
Si-H length 0.148 nm; O-Si-H angle 109.47 deg
d exponents (bohr^-2): Si [0.9, 0.225]  O [1.6, 0.4]
HF STO-3G: A -2434 meV, minimum 121.8 deg, barrier 288 meV
Relaxed scan: E160 and E135 are relative to 180 deg
6-31G, sp: 47 basis functions
 HF: A 1310, B 2094, E160 41.4, E135 236.7, barrier 0.0 meV; min 180.0 deg; r(180) 0.1669 nm
 MP2: A 220, B 3196, E160 9.6, E135 100.8, barrier 0.0 meV; min 180.0 deg; r(180) 0.1692 nm
6-31G, d on Si: 67 basis functions
 HF: A 961, B 2527, E160 31.3, E135 194.9, barrier 0.0 meV; min 180.0 deg; r(180) 0.1626 nm
 MP2: A -88, B 2943, E160 0.0, E135 50.3, barrier 0.7 meV; min 166.0 deg; r(180) 0.1652 nm
6-31G, d on O: 57 basis functions
 HF: A -1945, B 4604, E160 -54.5, E135 -186.1, barrier 205.4 meV; min 125.3 deg (outside scan); r(180) 0.1649 nm
 MP2: A -1965, B 4262, E160 -55.4, E135 -196.4, barrier 226.6 meV; min 122.6 deg (outside scan); r(180) 0.1667 nm
6-31G, d on both: 77 basis functions
 HF: A -614, B 3290, E160 -15.5, E135 -19.3, barrier 28.6 meV; min 144.4 deg; r(180) 0.1621 nm
 MP2: A -741, B 2816, E160 -19.8, E135 -48.2, barrier 48.8 meV; min 137.5 deg; r(180) 0.1644 nm
HF change of A (meV): Si d alone -349, O d alone -3255, Si d after O d 1331, interplay 1681, total -1924
MP2 change of A (meV): Si d alone -308, O d alone -2186, Si d after O d 1224, interplay 1532, total -962
HF surface error at left-out 150 deg (meV): sp -1.14, d on Si -0.45, d on O -0.26, d on both -0.38
sp basis dE/dx at 160 deg, fixed r: gradient 1766, surface 1790 meV
p-d block norm of density matrix, HF/3-21G plus one d set on Si and O
 180 deg: O 0.00000, Si 0.11077 (no unit)
 160 deg: O 0.02748, Si 0.11086 (no unit)
 140 deg: O 0.05358, Si 0.11124 (no unit)
O mixing ratio 140/160 deg: 1.950; cos(theta/2) ratio 1.970
Light basis: turning one SiH3 by 60 deg at 140 deg costs 12.04 meV
Light basis: O-Si-H wider by 1 deg changes E180-E140 by -2.24 meV
MP2, d on both: effective bending mass 12.73 u
MP2, d on both: ground bending level -39.70 meV from the linear top, 9.11 meV above the minimum
kT at 300 K 25.85 meV; barrier/kT 1.89
```
